# Polarization from a cation shift seen in an electron micrograph: test program

```python
"""
Result under test: a cation of Born charge Z shifted by u in a cell of volume V
contributes dP = Z e u / V to the polarization (other ions fixed, zero field).
Z: Born charge in units of e; u: shift (nm); V: cell volume (nm^3); a: cell edge.

Independent test: a chain of anions (site energy -D) and cations (+D), hopping
t - g*r on the right bond of an anion and t + g*r on its left bond, where r is
the cation shift relative to the anion. Two electrons per cell; core charges +4
(cation) and -2 (anion). Z comes from the Berry phase of the periodic chain, the
dipole at finite shift from diagonalizing open chains. Lengths nm, energies eV.
"""
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.optimize import brentq

Z, u, V = 7.0, 0.010, 0.064
a = V ** (1 / 3)
TO_UC = e * 1e18 * 100          # e/nm^2 -> uC/cm2
P0 = Z * u / V * TO_UC          # uC/cm2

t, D = 1.2, 1.5
CORE_C, CORE_A = 4.0, -2.0


def periodic_dipole(u_c, g, u_a=0.0, nk=2000):
    """Cell dipole (e nm) from core charges and the electronic Berry phase."""
    r = u_c - u_a
    k = 2 * np.pi / a * np.arange(nk) / nk
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = -D, D
    h[:, 0, 1] = ((t - g * r) * np.exp(1j * k * (a / 2 + r))
                  + (t + g * r) * np.exp(1j * k * (-a / 2 + r)))
    h[:, 1, 0] = h[:, 0, 1].conj()
    v = np.linalg.eigh(h)[1][:, :, 0]
    pos = np.array([u_a, a / 2 + u_c])
    closing = np.exp(-2j * np.pi * pos / a) * v[0]
    nxt = np.vstack([v[1:], closing])
    loop = np.prod(np.sum(v.conj() * nxt, axis=1))
    center = -a / (2 * np.pi) * np.angle(loop)
    return CORE_C * pos[1] + CORE_A * pos[0] - 2 * center


def open_dipole(shift, g, n):
    """Total dipole (e nm) of an open chain of n cells."""
    pos = np.empty(2 * n)
    pos[0::2] = a * np.arange(n)
    pos[1::2] = a * np.arange(n) + a / 2 + shift
    hop = np.empty(2 * n - 1)
    hop[0::2] = t - g * shift
    hop[1::2] = t + g * shift
    h = np.diag(np.tile([-D, D], n)) + np.diag(hop, 1) + np.diag(hop, -1)
    vec = np.linalg.eigh(h)[1][:, :n]
    electrons = 2 * np.sum(vec ** 2, axis=1)
    return np.sum((np.tile([CORE_A, CORE_C], n) - electrons) * pos)


def open_change(shift, g, n1=30, n2=50):
    """Bulk dipole change per cell; the length difference removes the ends."""
    def bulk(s):
        return (open_dipole(s, g, n2) - open_dipole(s, g, n1)) / (n2 - n1)
    return bulk(shift) - bulk(0.0)


def born_cation(g, step=1e-4):
    return (periodic_dipole(step, g) - periodic_dipole(-step, g)) / (2 * step)


g = brentq(lambda x: born_cation(x) - Z, 0.0, 100.0)
step = 1e-4
z_anion = (periodic_dipole(0, g, step) - periodic_dipole(0, g, -step)) / (2 * step)
z_no_transfer = born_cation(0.0)


def change(s):
    return periodic_dipole(s, g) - periodic_dipole(0.0, g)


# Linear law: slope from the Berry phase, dipole from open chains.
z_open = open_change(0.001, g) / 0.001
dip_open = open_change(u, g)
assert abs(z_open - Z) < 0.02
assert abs(dip_open - change(u)) < 1e-5
assert abs(P0 / 100 - 0.175) < 0.0005
# The first correction is cubic: doubling the shift multiplies it by about 8.
cubic_ratio = (Z * 0.004 - change(0.004)) / (Z * 0.002 - change(0.002))
assert 7.0 < cubic_ratio < 8.5
# Born charges sum to zero; without hopping changes there is no excess over 4.
assert abs(z_anion + born_cation(g)) < 1e-3
assert z_no_transfer <= CORE_C < Z
P_open = dip_open / V * TO_UC
assert abs(P_open / P0 - 1) < 0.15

# Thermal vibration, crudely the same in all cells: Gaussian average of dipole.
sigma = 0.008
x, w = np.polynomial.hermite_e.hermegauss(5)
P_thermal = sum(wi * change(u + sigma * xi) for xi, wi in zip(x, w))
P_thermal *= TO_UC / V / np.sum(w)

# All ions: A cation, B cation, axial oxygen, two equatorial oxygens.
charges = np.array([2.8, Z, -5.8, -2.0, -2.0])
cage_frame = np.array([0.005, u, 0.0, 0.0, 0.0])
a_frame = cage_frame - cage_frame[0]
P_cage = charges @ cage_frame / V * TO_UC
P_aframe = charges @ a_frame / V * TO_UC
assert abs(charges.sum()) < 1e-12 and abs(P_cage - P_aframe) < 1e-9

# Unscreened plate: solve P - chi*F = P0 and P + F = 0, with F = eps0*E.
eps_inf = 5.5
P_plate, F = np.linalg.solve([[1, -(eps_inf - 1)], [1, 1]], [P0, 0])
assert abs(P_plate - P0 / eps_inf) < 1e-10
E_plate = abs(F) * 0.01 / epsilon_0 / 1e8      # MV/cm
E_break = 1.0                                  # rough, MV/cm
assert E_plate > E_break
quantum = a / V * TO_UC
assert P0 < quantum / 2
dx, reversed_part = 0.001, 0.10

print(f"Born charge: {Z:.1f} e")
print(f"Cation shift: {u:.3f} nm")
print(f"Cell volume: {V:.3f} nm^3; cell edge: {a:.2f} nm")
print(f"Elementary charge: {e:.4e} C")
print(f"Conversion: 1 e/nm^2 = {TO_UC:.3f} uC/cm2")
print(f"Cell dipole: {Z*u:.3f} e nm")
print(f"Polarization contribution: {P0:.2f} uC/cm2 = {P0/100:.4f} C/m^2")
print(f"Same with nominal charge 4: {4*u/V*TO_UC:.2f} uC/cm2")
print(f"Polarization quantum e*a/V: {quantum:.1f} uC/cm2")
print("-- chain model --")
print(f"Hopping t: {t:.2f} eV; site energies: +/-{D:.2f} eV")
print(f"Hopping slope tuned to Born charge 7: {g:.2f} eV/nm")
print(f"Hoppings at the shift: {t-g*u:.3f} and {t+g*u:.3f} eV")
print(f"Born charge with zero hopping slope: {z_no_transfer:.3f} e")
print(f"Anion Born charge: {z_anion:.3f} e")
print(f"Open-chain dipole/shift at 0.001 nm: {z_open:.3f} e")
print(f"Open-chain dipole/shift at {u:.3f} nm: {dip_open/u:.3f} e")
print(f"Open-chain polarization at {u:.3f} nm: {P_open:.2f} uC/cm2")
print(f"Deviation from linear estimate: {100*(P_open/P0-1):.1f} %")
print(f"Correction ratio on doubling the shift: {cubic_ratio:.2f}")
print(f"Assumed rms vibration: {sigma:.3f} nm")
print(f"Chain polarization averaged over it: {P_thermal:.2f} uC/cm2")
print("-- other ions (rough charges, chosen shifts) --")
print("Charges A, B, O axial, O eq, O eq (e):", charges)
print("Shifts, oxygen-cage frame (nm):", cage_frame)
print("Shifts, A-cation frame (nm):", a_frame)
print(f"A-cation share, cage frame: {charges[0]*cage_frame[0]/V*TO_UC:.2f} uC/cm2")
print(f"B-cation share, A frame: {Z*a_frame[1]/V*TO_UC:.2f} uC/cm2")
print(f"Total, cage frame: {P_cage:.2f} uC/cm2")
print(f"Total, A frame: {P_aframe:.2f} uC/cm2")
print("-- measurement and boundary --")
print(f"Effect of {dx:.3f} nm position error: {Z*dx/V*TO_UC:.2f} uC/cm2")
print(f"Effect of taking the volume 1 % too large: {abs(P0/1.01-P0):.2f} uC/cm2")
print(f"Reversed part of foil thickness: {100*reversed_part:.0f} %")
print(f"Apparent polarization then: {P0*(1-2*reversed_part):.2f} uC/cm2")
print(f"Electronic dielectric constant (rough): {eps_inf:.1f}")
print(f"Polarization of unscreened plate: {P_plate:.2f} uC/cm2")
print(f"Field in unscreened plate: {E_plate:.1f} MV/cm")
print(f"Breakdown field (rough): {E_break:.1f} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Born charge: 7.0 e
Cation shift: 0.010 nm
Cell volume: 0.064 nm^3; cell edge: 0.40 nm
Elementary charge: 1.6022e-19 C
Conversion: 1 e/nm^2 = 16.022 uC/cm2
Cell dipole: 0.070 e nm
Polarization contribution: 17.52 uC/cm2 = 0.1752 C/m^2
Same with nominal charge 4: 10.01 uC/cm2
Polarization quantum e*a/V: 100.1 uC/cm2
-- chain model --
Hopping t: 1.20 eV; site energies: +/-1.50 eV
Hopping slope tuned to Born charge 7: 25.72 eV/nm
Hoppings at the shift: 0.943 and 1.457 eV
Born charge with zero hopping slope: 3.710 e
Anion Born charge: -7.000 e
Open-chain dipole/shift at 0.001 nm: 6.998 e
Open-chain dipole/shift at 0.010 nm: 6.854 e
Open-chain polarization at 0.010 nm: 17.16 uC/cm2
Deviation from linear estimate: -2.1 %
Correction ratio on doubling the shift: 7.95
Assumed rms vibration: 0.008 nm
Chain polarization averaged over it: 16.64 uC/cm2
-- other ions (rough charges, chosen shifts) --
Charges A, B, O axial, O eq, O eq (e): [ 2.8  7.  -5.8 -2.  -2. ]
Shifts, oxygen-cage frame (nm): [0.005 0.01  0.    0.    0.   ]
Shifts, A-cation frame (nm): [ 0.     0.005 -0.005 -0.005 -0.005]
A-cation share, cage frame: 3.50 uC/cm2
B-cation share, A frame: 8.76 uC/cm2
Total, cage frame: 21.03 uC/cm2
Total, A frame: 21.03 uC/cm2
-- measurement and boundary --
Effect of 0.001 nm position error: 1.75 uC/cm2
Effect of taking the volume 1 % too large: 0.17 uC/cm2
Reversed part of foil thickness: 10 %
Apparent polarization then: 14.02 uC/cm2
Electronic dielectric constant (rough): 5.5
Polarization of unscreened plate: 3.19 uC/cm2
Field in unscreened plate: 36.0 MV/cm
Breakdown field (rough): 1.0 MV/cm
ALL CHECKS PASSED
```
